# Arrival times of a ballistic heat pulse along [100] in silicon: a program that tests the result

```python
"""Ballistic heat pulse along [100] in silicon.
Result under test: first arrivals t_L = L*sqrt(rho/C11), t_T = L*sqrt(rho/C44).
L: crystal length; rho: density; C11, C12, C44: cubic elastic constants.
Later transverse arrivals come from oblique wavevectors whose group
velocity points along [100]. All internal quantities are in SI units.
Material inputs are rounded typical values, not precision data.
"""
import numpy as np
from scipy.constants import h, k as k_B, pi
from scipy.optimize import brentq, minimize_scalar, root

length = 5e-3
C11, C12, C44 = 167e9, 65e9, 80e9
rho = 2330.0
T_heater = 10.0
lattice = 0.543e-9
edge_freq = {"L": 12e12, "T": 4.5e12}   # rough zone-edge frequencies
offset = 0.5e-3

# Full elastic tensor of a cubic crystal
d = np.eye(3)
C = (C12 * np.einsum("ij,kl->ijkl", d, d)
     + C44 * (np.einsum("ik,jl->ijkl", d, d) + np.einsum("il,jk->ijkl", d, d)))
for i in range(3):
    C[i, i, i, i] += C11 - C12 - 2 * C44


def modes(n):
    """Frequencies per wavevector n, polarizations, group velocities.
    Branches are in ascending order; for unit n the frequency is the speed."""
    n = np.asarray(n, float)
    gamma = np.einsum("ijkl,...j,...l->...ik", C, n, n, optimize=True) / rho
    lam, e = np.linalg.eigh(gamma)
    w = np.sqrt(lam)
    V = np.einsum("ijkl,...ib,...kb,...l->...bj", C, e, e, n, optimize=True)
    return w, e, V / (rho * w[..., None])


v_L, v_T = np.sqrt(C11 / rho), np.sqrt(C44 / rho)
t_L, t_T = length / v_L, length / v_T
w_axis, _, V_axis = modes([1, 0, 0])
assert np.allclose(w_axis, [v_T, v_T, v_L], rtol=1e-10)
assert np.allclose(V_axis[:, 0], w_axis, rtol=1e-10)
assert np.max(np.abs(V_axis[:, 1:])) < 1e-6 * v_T

# Group velocity from the tensor against finite differences of frequency
k0 = np.array([0.8, 0.5, 0.33])
step = 1e-5
fd = np.array([(modes(k0 + step * d[j])[0] - modes(k0 - step * d[j])[0])
               / (2 * step) for j in range(3)]).T
assert np.allclose(fd, modes(k0)[2], rtol=1e-5, atol=0.05)


def simulated_arrivals(dx):
    """Peak times at the detector from the elastic wave equation."""
    box = 16e-3
    N = int(round(box / dx))
    x = (np.arange(N) * dx + box / 2) % box - box / 2
    u = np.ones((3, 1)) * np.exp(-x**2 / (2 * (0.2e-3)**2))
    A = C[:, 0, :, 0] / rho
    dt = 0.5 * dx / np.sqrt(np.max(np.linalg.eigvalsh(A)))

    def acceleration(f):
        return A @ (np.roll(f, 1, 1) + np.roll(f, -1, 1) - 2 * f) / dx**2

    old = u + 0.5 * dt**2 * acceleration(u)
    det = int(round(length / dx))
    record = [u[:, det].copy()]
    for _ in range(int(950e-9 / dt)):
        u, old = 2 * u - old + dt**2 * acceleration(u), u
        record.append(u[:, det].copy())
    record = np.array(record)
    times = []
    for c in range(3):
        y = record[:, c]
        m = int(np.argmax(y))
        assert 0 < m < len(y) - 1
        shift = 0.5 * (y[m-1] - y[m+1]) / (y[m-1] - 2*y[m] + y[m+1])
        times.append((m + shift) * dt)
    return np.array(times)


sim_coarse = simulated_arrivals(10e-6)
sim_fine = simulated_arrivals(5e-6)
assert np.max(np.abs(sim_fine - np.array([t_L, t_T, t_T]))) < 0.5e-9
sim_shift = np.max(np.abs(sim_fine - sim_coarse))
assert sim_shift < 1e-9

# Small-tilt formula for the lower transverse branch in the (001) plane
small = 0.01
coefficient = (C11 - C44) - (C12 + C44)**2 / (C11 - C44)
w_small, _, V_small = modes([np.cos(small), np.sin(small), 0])
curvature = (rho * w_small[0]**2 - C44) / small**2
assert abs(curvature / coefficient - 1) < 0.01
group_tilt_ratio = np.arctan2(V_small[0, 1], V_small[0, 0]) / small
assert abs(group_tilt_ratio - (1 + coefficient / C44)) < 0.01
assert group_tilt_ratio < 0

# All oblique transverse wavevectors with group velocity along [100]
families = []
for branch in (0, 1):
    def sideways(ab, branch=branch):
        n = np.array([1.0, ab[0], ab[1]])
        n /= np.linalg.norm(n)
        return modes(n)[2][branch, 1:] / v_T
    for a in np.linspace(0.1, 2.0, 12):
        for ratio in (0.03, 0.3, 0.6, 0.97):
            sol = root(sideways, [a, ratio * a])
            if not sol.success or np.max(np.abs(sideways(sol.x))) > 1e-7:
                continue
            p = np.sort(np.abs(sol.x))[::-1]
            if np.hypot(*p) < 0.03:
                continue
            if all(np.max(np.abs(p - q[0])) > 1e-3 for q in families):
                n = np.array([1.0, p[0], p[1]])
                n /= np.linalg.norm(n)
                speed = modes(n)[2][branch, 0]
                families.append((p, speed, length / speed))
families.sort(key=lambda q: q[2])
assert len(families) == 2
assert all(q[2] > t_T for q in families)
assert families[1][0][1] < 1e-4                       # (001)-type plane
assert abs(families[0][0][0] - families[0][0][1]) < 1e-4  # (011)-type plane

# Direction scan: within 2 degrees of [100], transverse energy travels less
# than 0.3 percent faster than the axial transverse phonon.
g1 = np.linspace(-1.5, 1.5, 151)
aa, bb = np.meshgrid(g1, g1)
n = np.stack([np.ones_like(aa), aa, bb], -1)
n /= np.linalg.norm(n, axis=-1, keepdims=True)
V = modes(n)[2]
mag = np.linalg.norm(V, axis=-1)
near = V[..., 0] / mag > np.cos(np.radians(2))
assert np.max(mag[..., :2][near[..., :2]]) < 1.003 * v_T
assert np.max(np.abs(mag[..., 2][near[..., 2]] / v_L - 1)) < 0.005

# The shear speed often confused with the [100] one belongs to [110]
v_trap = np.sqrt((C11 - C12) / (2 * rho))
assert abs(modes(np.array([1, 1, 0]) / np.sqrt(2))[0][0] / v_trap - 1) < 1e-10

# Sensitivity to one GPa in the relevant elastic constant
sens = {}
for name, const, t in (("L", C11, t_L), ("T", C44, t_T)):
    sens[name] = length * np.sqrt(rho / (const + 1e9)) - t
    assert abs(sens[name] / (-t * 1e9 / (2 * const)) - 1) < 0.02

# Dominant frequency of the emitted thermal spectrum
x_peak = brentq(lambda x: x - 3 * (1 - np.exp(-x)), 1, 5)
direct = minimize_scalar(lambda x: -x**3 / np.expm1(x), bounds=(1, 5),
                         method="bounded", options={"xatol": 1e-9})
assert abs(direct.x - x_peak) < 1e-5
nu = x_peak * k_B * T_heater / h
omega = 2 * pi * nu

# Dispersion estimate: cubic law matched to a rough zone-edge frequency.
# For T the law rises above that frequency inside the zone, so it understates
# the bending and the T delay is likely too low.
k_edge = 2 * pi / lattice
delay = {}
for name, v, t in (("L", v_L, t_L), ("T", v_T, t_T)):
    beta = (1 - 2 * pi * edge_freq[name] / (v * k_edge)) / k_edge**2

    def freq(q):
        return v * q * (1 - beta * q**2)
    q = brentq(lambda z: freq(z) - omega, 0, 0.5 * k_edge)
    dq = 1e-3 * q
    vg = (freq(q + dq) - freq(q - dq)) / (2 * dq)
    delay[name] = length / vg - t
    assert abs(delay[name] / (3 * beta * q**2 * t) - 1) < 0.03


def inverse_cube_average(m):
    """Directional average of sum over branches of e_i e_j / v^3."""
    z = -1 + (np.arange(m) + 0.5) * 2 / m
    f = (np.arange(2 * m) + 0.5) * pi / m
    zz, ff = np.meshgrid(z, f, indexing="ij")
    s = np.sqrt(1 - zz**2)
    w, e, _ = modes(np.stack([s * np.cos(ff), s * np.sin(ff), zz], -1))
    M = np.einsum("...ib,...jb,...b->ij", e, e, w**-3, optimize=True)
    return M / zz.size


M_coarse, M_fine = inverse_cube_average(50), inverse_cube_average(100)
S = np.trace(M_fine)
S_shift = abs(np.trace(M_coarse) / S - 1)
assert S_shift < 1e-3
assert np.max(np.abs(M_fine - np.eye(3) * S / 3)) < 2e-3 * S

# Mode counting on a k grid against the integrated density of states
K, m = 1 / 4500.0, 44
g = (-1 + (np.arange(m) + 0.5) * 2 / m) * K
kgrid = np.stack(np.meshgrid(g, g, g, indexing="ij"), -1)
gam = np.einsum("ijkl,...j,...l->...ik", C, kgrid, kgrid, optimize=True) / rho
count = np.sum(np.linalg.eigvalsh(gam) <= 1.0) * (2 * K / m)**3 / (2 * pi)**3
assert abs(count / (S / (6 * pi**2)) - 1) < 0.015   # grid surface error

# Golden-rule prefactor against exact reflection by one wrong mass in a chain.
# Units: mass = spring = spacing = 1.
eps, q = 0.01, 0.7
w2 = 2 - 2 * np.cos(q)
system = np.array([[1, -1],
                   [np.exp(1j*q), np.exp(1j*q) - 2 + (1 + eps) * w2]])
r, transmitted = np.linalg.solve(system, np.array([-1, -np.exp(-1j*q)]))
assert abs(abs(r)**2 + abs(transmitted)**2 - 1) < 1e-10
vg = np.sin(q) / np.sqrt(w2)
golden_rate = (pi / 2) * eps**2 * w2 / (pi * vg)
assert abs(abs(r)**2 / (0.5 * golden_rate / vg) - 1) < 1e-3

# Natural mass disorder in silicon (rounded abundances and mass numbers)
share = np.array([0.922, 0.047, 0.031])
mass = np.array([28.0, 29.0, 30.0])
mean_mass = share @ mass
g_mass = share @ (1 - mass / mean_mass)**2
V_atom = lattice**3 / 8
dos = omega**2 * S / (2 * pi**2)
rate = (pi / 6) * V_atom * g_mass * omega**2 * dos
survive_L, survive_T = np.exp(-rate * t_L), np.exp(-rate * t_T)

# Delay at a detector point displaced sideways along [010]
target = np.arctan(offset / length)
late = {}
for name, branch, t in (("L", 2, t_L), ("T", 1, t_T)):
    def ray(th):
        return modes([np.cos(th), np.sin(th), 0])[2][branch]
    th = brentq(lambda z: np.arctan2(ray(z)[1], ray(z)[0]) - target, 0.01, 0.3)
    late[name] = np.hypot(length, offset) / np.linalg.norm(ray(th)) - t

ns = 1e9
print(f"Crystal length: {length*1e3:.1f} mm")
print(f"C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Density: {rho:.0f} kg/m^3")
print(f"Longitudinal speed on [100]: {v_L:.0f} m/s")
print(f"Transverse speed on [100]: {v_T:.0f} m/s")
print(f"Longitudinal arrival: {t_L*ns:.1f} ns = {t_L*1e6:.4f} us")
print(f"First transverse arrival: {t_T*ns:.1f} ns = {t_T*1e6:.4f} us")
print(f"Separation of first arrivals: {(t_T-t_L)*ns:.1f} ns")
print(f"Ratio t_T/t_L: {t_T/t_L:.4f}")
print(f"Simulated L arrival, fine mesh: {sim_fine[0]*ns:.2f} ns")
print(f"Simulated T arrival, fine mesh: {sim_fine[1]*ns:.2f} ns")
print(f"Largest simulation shift, 10 to 5 um mesh: {sim_shift*ns:.3f} ns")
print(f"Small-tilt coefficient of rho v^2: {coefficient/1e9:.1f} GPa")
print(f"Group tilt / wavevector tilt near axis: {group_tilt_ratio:.3f}")
for label, (p, speed, t) in zip(("(011)-type", "(001)-type"), families):
    print(f"Oblique T, {label} plane, wavevector tilt: "
          f"{np.degrees(np.arctan(np.hypot(*p))):.1f} deg")
    print(f"  group speed along [100]: {speed:.0f} m/s")
    print(f"  arrival: {t*ns:.1f} ns; after first T: {(t-t_T)*ns:.1f} ns")
print(f"Slow [110] shear speed (trap): {v_trap:.0f} m/s")
print(f"Wrong T time from that speed: {length/v_trap*ns:.1f} ns")
print(f"L time change for +1 GPa in C11: {sens['L']*ns:.2f} ns")
print(f"T time change for +1 GPa in C44: {sens['T']*ns:.2f} ns")
print(f"Heater temperature: {T_heater:.0f} K")
print(f"Spectral peak x = h nu/(k_B T): {x_peak:.3f}")
print(f"Dominant frequency: {nu/1e12:.3f} THz")
print(f"Dominant wavelengths L, T: {v_L/nu*1e9:.1f}, {v_T/nu*1e9:.1f} nm")
print(f"Lattice constant (rough input): {lattice*1e9:.3f} nm")
print(f"Rough zone-edge frequencies L, T: {edge_freq['L']/1e12:.1f}, "
      f"{edge_freq['T']/1e12:.1f} THz")
print(f"Dispersion delay estimate L: {delay['L']*ns:.2f} ns")
print(f"Dispersion delay estimate T (likely too low): {delay['T']*ns:.2f} ns")
print(f"Natural mass variance g: {g_mass:.3e} (dimensionless)")
print(f"Directional average S: {S:.4e} s^3/m^3")
print(f"Relative mesh shift of S: {S_shift:.1e}")
print(f"Mass-disorder scattering rate at dominant frequency: {rate:.3e} 1/s")
print(f"Unscattered fraction at dominant frequency L, T: {survive_L:.3f}, {survive_T:.3f}")
print(f"Detector offset: {offset*1e3:.1f} mm")
print(f"Offset delay L, upper T branch: {late['L']*ns:.2f}, "
      f"{late['T']*ns:.2f} ns")
print("checks complete")
```

Running it gives:

```
Crystal length: 5.0 mm
C11, C12, C44: 167, 65, 80 GPa
Density: 2330 kg/m^3
Longitudinal speed on [100]: 8466 m/s
Transverse speed on [100]: 5860 m/s
Longitudinal arrival: 590.6 ns = 0.5906 us
First transverse arrival: 853.3 ns = 0.8533 us
Separation of first arrivals: 262.7 ns
Ratio t_T/t_L: 1.4448
Simulated L arrival, fine mesh: 590.63 ns
Simulated T arrival, fine mesh: 853.36 ns
Largest simulation shift, 10 to 5 um mesh: 0.176 ns
Small-tilt coefficient of rho v^2: -154.7 GPa
Group tilt / wavevector tilt near axis: -0.932
Oblique T, (011)-type plane, wavevector tilt: 18.2 deg
  group speed along [100]: 5783 m/s
  arrival: 864.6 ns; after first T: 11.3 ns
Oblique T, (001)-type plane, wavevector tilt: 23.7 deg
  group speed along [100]: 5658 m/s
  arrival: 883.6 ns; after first T: 30.3 ns
Slow [110] shear speed (trap): 4679 m/s
Wrong T time from that speed: 1068.7 ns
L time change for +1 GPa in C11: -1.76 ns
T time change for +1 GPa in C44: -5.28 ns
Heater temperature: 10 K
Spectral peak x = h nu/(k_B T): 2.821
Dominant frequency: 0.588 THz
Dominant wavelengths L, T: 14.4, 10.0 nm
Lattice constant (rough input): 0.543 nm
Rough zone-edge frequencies L, T: 12.0, 4.5 THz
Dispersion delay estimate L: 0.58 ns
Dispersion delay estimate T (likely too low): 4.47 ns
Natural mass variance g: 2.014e-04 (dimensionless)
Directional average S: 1.4595e-11 s^3/m^3
Relative mesh shift of S: 8.3e-05
Mass-disorder scattering rate at dominant frequency: 2.905e+05 1/s
Unscattered fraction at dominant frequency L, T: 0.842, 0.780
Detector offset: 0.5 mm
Offset delay L, upper T branch: 1.54, 4.26 ns
checks complete
```
